# Thomas-Fermi screening length of one donor carrier in a cubic supercell

## 1. The decision: is the supercell large enough?

A shallow donor is placed in a supercell, and its electron goes into the conduction band. Before the potential far from the donor is read as that of the undisturbed host, for instance to align band energies, one must decide whether the cell has room for such a region. One useful yardstick is the length over which the released electron screens the donor, although it does not by itself tell how flat the potential is: the spacing and arrangement of the donors matter too. This electron is itself part of the cell: enlarging the cell dilutes it and makes it a poorer screener.

For a cubic cell of side $L$, linearised Thomas-Fermi theory gives

$$\lambda=C\sqrt{aL},\qquad C=\left[\frac{\pi}{4(3\pi^2)^{1/3}}\right]^{1/2}\approx0.504,$$

where $a$ is the effective Bohr radius. Hence $\lambda/L=C\sqrt{a/L}$: doubling $L$ lowers this ratio by a factor of only $\sqrt2$. The word "linearised" matters. Judged against the full Thomas-Fermi equation, the law is good for $L\ll a$, rough at $L\approx a$, and fails for $L\gg a$. Thomas-Fermi theory has a further error of its own, present at every $L$, which part 8 measures.

## 2. Model and conventions

Hartree atomic units are used in the derivation. The conduction band has one isotropic, parabolic minimum of mass $m$, and the host is a uniform medium of dielectric constant $\varepsilon$. Two carriers a distance $r$ apart have the interaction energy $1/(\varepsilon r)$, and

$$a=\frac{\varepsilon}{m}.$$

Each cell holds one donor of charge $+1$ and one electron of charge $-1$. It is neutral, so no compensating background is added. The temperature is zero and both spin states are equally filled. The mean density is $n_0=1/L^3$.

Let $U(\mathbf r)$ be the electron's electrostatic potential energy and $\mu$ the chemical potential, both measured from the band edge. Define

$$\Phi(\mathbf r)=\mu-U(\mathbf r).$$

This is the largest kinetic energy of an electron at $\mathbf r$. It is high near the attractive donor.

## 3. From band filling to a local response

A filled sphere of radius $k$ in wavevector space, with two spins per state, has density

$$n=2\,\frac{1}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{k^3}{3\pi^2}.$$

Setting $n=1/L^3$ gives the Fermi wavevector and energy of the uniform gas:

$$k_F=\frac{(3\pi^2)^{1/3}}{L},\qquad E_F=\frac{k_F^2}{2m}.$$

Thomas-Fermi theory applies the same relation at each point, with $k^2/(2m)=\Phi(\mathbf r)$:

$$n(\mathbf r)=\frac{[2m\Phi(\mathbf r)]^{3/2}}{3\pi^2}.$$

Now write $\Phi=E_F+\delta\Phi$ and $u=\delta\Phi/E_F$. Then

$$\frac{n}{n_0}=(1+u)^{3/2}=1+\frac32u+\frac38u^2+\dots$$

Keeping the linear term gives $\delta n=D\,\delta\Phi$, with

$$D=\frac{3n_0}{2E_F}=\frac32\,\frac{k_F^3}{3\pi^2}\,\frac{2m}{k_F^2}=\frac{mk_F}{\pi^2}.$$

$D$ is the density of states at the Fermi energy. The first neglected term is $u/4$ times the one kept, which sets the accuracy of the linear step.

## 4. The screening length

The electrostatic potential $V$ obeys $\nabla^2V=-(4\pi/\varepsilon)\rho$, where $\rho$ is the donor charge minus $n$. Since $U=-V$, we have $\Phi=\mu+V$, and therefore

$$\nabla^2\Phi=\frac{4\pi}{\varepsilon}\left[n(\mathbf r)-\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)\right],$$

with donors at the lattice points $\mathbf R$. Inserting $n=n_0+D\,\delta\Phi$ and moving the response to the left gives

$$(\nabla^2-\kappa^2)\,\delta\Phi=\frac{4\pi}{\varepsilon}\left[n_0-\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)\right],$$

$$\kappa^2=\frac{4\pi D}{\varepsilon}=\frac{4mk_F}{\pi\varepsilon}=\frac{4k_F}{\pi a}.$$

The decay length is $\lambda=1/\kappa$. With the value of $k_F$,

$$\lambda^2=\frac{\pi a}{4k_F}=\frac{\pi}{4(3\pi^2)^{1/3}}\,aL.$$

Numerically $(3\pi^2)^{1/3}=3.094$, so $\lambda^2=0.2539\,aL$ and $\lambda=0.504\sqrt{aL}$.

The slow growth with $L$ has a simple origin. The density of states is proportional to $k_F$, hence to $n^{1/3}$, and $\lambda$ to $n^{-1/6}$. Halving the carrier density at fixed $a$ lengthens $\lambda$ by $2^{1/6}$, or 12%.

As a test, $D$ was also obtained by differentiating numerical Fermi integrals at a thermal energy of $0.01E_F$, for $L/a=0.3$, $1.245$ and $5$. The resulting lengths agree with the formula within two parts in $10^4$.

## 5. What one carrier's cloud looks like

Does "one carrier screens its donor" have a meaning when all cells share the same electron gas? In the linear theory it does. Take the Fourier component of the screened equation at a reciprocal vector $\mathbf G\ne0$. The constant $n_0$ drops out, and each cell contributes one delta function:

$$(G^2+\kappa^2)\,\delta\Phi_{\mathbf G}=\frac{4\pi}{\varepsilon L^3}.$$

Since $D=\varepsilon\kappa^2/(4\pi)$, the density component is

$$n_{\mathbf G}=D\,\delta\Phi_{\mathbf G}=\frac1{L^3}\,\frac{\kappa^2}{G^2+\kappa^2}.$$

At $G=0$ this expression gives $1/L^3$, the required mean density, so it holds for every $\mathbf G$. Compare it with the cloud

$$f(r)=\frac{\kappa^2e^{-\kappa r}}{4\pi r}.$$

Its Fourier transform, after the angular integration, is

$$\int f\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r=\frac{\kappa^2}{G}\int_0^\infty e^{-\kappa r}\sin(Gr)\,dr=\frac{\kappa^2}{G^2+\kappa^2}.$$

A lattice sum of $f$ has Fourier components equal to this transform divided by $L^3$. Therefore

$$n(\mathbf r)=\sum_{\mathbf R}f(|\mathbf r-\mathbf R|).$$

Each donor carries its own Yukawa cloud, and the clouds simply add. The charge of one cloud within radius $r$ is

$$q(r)=\kappa^2\int_0^r r'e^{-\kappa r'}dr'=1-(1+\kappa r)e^{-\kappa r}.$$

It tends to one, so each cloud holds one carrier. But $q(\lambda)=1-2/e=0.26$, and half the charge is reached at $1.68\lambda$. The screening length is a decay constant, not a radius that encloses the cloud.

The potential follows in the same way. Solving $n=n_0+D\,\delta\Phi$ for $\delta\Phi$, and using $n_0/D=2E_F/3$,

$$\delta\Phi(\mathbf r)=\sum_{\mathbf R}\frac{e^{-\kappa|\mathbf r-\mathbf R|}}{\varepsilon|\mathbf r-\mathbf R|}-\frac23E_F.$$

## 6. Small and large cells

**Small cells.** For $L\ll a$, $\lambda$ exceeds $L$ and many clouds overlap. At the shortest reciprocal vector, $G_1=2\pi/L$, the relative density component is approximately $\kappa^2/G_1^2=0.10\,L/a$. Apart from a small region around the donor, where the linear cloud rises as $1/r$, the electron is nearly uniform, and there is little screening inside a single cell.

**Large cells.** If $\lambda\ll L$, the clouds separate. Between them the Yukawa terms vanish, leaving $\delta\Phi=-2E_F/3$ and $n=0$. The linear theory assumed $|\delta\Phi|\ll E_F$ and a density close to $n_0$, so it has contradicted itself. One electron cannot both fill the cell almost uniformly and gather around its donor.

The bare donor potential shows where the trouble starts. It equals $E_F$ when

$$\frac1{\varepsilon r}=\frac{k_F^2}{2m}\quad\Longrightarrow\quad r=\frac{2}{ak_F^2}=\frac{2L^2}{(3\pi^2)^{2/3}a}=0.21\,\frac{L^2}{a}.$$

As a fraction of $L$ this radius is $0.21L/a$, so the strongly disturbed region becomes a negligible part of the cell for $L\ll a$ and outgrows it for $L\gg a$. At a distance of order $L$ the same potential gives $u\sim0.21L/a$, so the relative error of the linear response should begin in proportion to $L/a$.

## 7. The nonlinear equation

To measure that error, replace the cube by a neutral sphere of equal volume, with radius $R=(3/4\pi)^{1/3}L$. Measure length in $a$ and energy in $m/\varepsilon^2$: $r=ax$ and $\Phi=(m/\varepsilon^2)\phi$. Then $2m\Phi a^2=2\phi$, and away from the donor

$$\nabla_x^2\phi=4\pi na^3=\frac{4\pi(2\phi)^{3/2}}{3\pi^2}.$$

For a spherical function, $\nabla_x^2\phi=\psi''/x$ with $\psi=x\phi$. Inserting $\phi=\psi/x$ gives

$$\psi''=\frac{8\sqrt2}{3\pi}\,\frac{\psi^{3/2}}{\sqrt x}.$$

Near the donor $\phi\to1/x$, so $\psi(0)=1$. At the surface $X=R/a$ the neutral sphere has no field. There $\phi'=\psi'/x-\psi/x^2=0$, or $X\psi'(X)=\psi(X)$. The enclosed electron number is

$$Q(x)=\int_0^x x'\psi''\,dx'=\bigl[x'\psi'-\psi\bigr]_0^x=1-\psi+x\psi'.$$

A uniform electron would have $Q=1/8$ at half the sphere's radius. The excess over $1/8$ measures the gathering of charge around the donor. The ratio of this excess in the nonlinear theory to that in the linear theory, for the same sphere, is 1.012 at $L/a=0.05$ and 1.024 at $L/a=0.10$. The error nearly doubles with $L/a$, as the expansion predicts.

For $X\to\infty$ the surface recedes and the equation contains no parameter, so the cloud's size becomes a fixed multiple of $a$. The half-charge radius is $1.667a$ at both $L=50a$ and $L=200a$. The linear theory gives $5.98a$ and $11.96a$, still growing as $\sqrt L$.

Thomas-Fermi theory is itself crude for one bound electron, but the quantum solution for an isolated donor also has size $a$. For the trial wavefunction $e^{-r/a}$, the kinetic operator gives

$$-\frac1{2m}\left(\frac{d^2}{dr^2}+\frac2r\frac d{dr}\right)e^{-r/a}=\left(-\frac1{2ma^2}+\frac1{mar}\right)e^{-r/a}.$$

Because $ma=\varepsilon$, the last term cancels the attraction $-1/(\varepsilon r)$. What remains is a bound state whose extent does not depend on $L$.

## 8. The limit of Thomas-Fermi theory itself

The local relation between density and potential is meant for slow variations, with wavevectors well below $2k_F$. The donor lattice does not supply them:

$$\frac{G_1}{2k_F}=\frac{2\pi/L}{2(3\pi^2)^{1/3}/L}=\frac{\pi}{(3\pi^2)^{1/3}}=1.0155.$$

For one band minimum with both spins equally filled, as assumed in part 2, this ratio depends on neither $L$, $m$ nor $\varepsilon$, and every nonzero reciprocal vector of the cubic cell lies beyond $2k_F$. With only one spin filled, $k_F$ is larger by $2^{1/3}$ and the ratio falls to 0.81, so the value of $F$ found below does not apply to that case.

The quantum response of free electrons there follows from perturbation theory, to first order in the wavefunctions or, equivalently, to second order in the energy. The first route is taken here. Let $\delta\Phi=2A\cos(\mathbf q\cdot\mathbf r)$, so that the perturbing energy is $-\delta\Phi$. A plane wave $\mathbf k$ acquires components $\mathbf k\pm\mathbf q$ with amplitudes $A/(e_{\mathbf k\pm\mathbf q}-e_{\mathbf k})$, where $e_{\mathbf k}=k^2/(2m)$. Interference with the original wave changes its density, relative to the unperturbed value, by $\delta\Phi$ times the sum of the two inverse denominators. Summing over the Fermi sphere, where the two terms contribute equally, gives the response

$$\chi=4\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{1}{q^2/(2m)+\mathbf k\cdot\mathbf q/m}.$$

Cut the sphere into discs perpendicular to $\mathbf q$, at height $k_Ft$ and of area $\pi k_F^2(1-t^2)$. With $q=2yk_F$ and $y>1$, division by the Thomas-Fermi response $D$ gives

$$F(y)=\frac{\chi}{D}=\frac1{4y}\int_{-1}^{1}\frac{1-t^2}{y+t}\,dt.$$

The integrand equals $(y-t)+(1-y^2)/(y+t)$, so

$$F(y)=\frac12+\frac{1-y^2}{4y}\ln\frac{y+1}{y-1}.$$

This is the Lindhard factor. For $y>1$ its second term is negative, hence $F<1/2$: in an exactly cubic cell and to first order in the potential, Thomas-Fermi theory overestimates by more than a factor of two the response that shapes the cloud. The margin is thin. The Fermi sphere lies only 1.5% inside the zone face, so higher orders raise the response as $L/a$ grows, and $y$ falls below 1 once the longest side of the cell exceeds the cube root of its volume by 1.6%. At $G_1$, $F=0.463$. Repeating the Fourier argument of part 5 with $D$ replaced by $DF$ gives

$$L^3n_{\mathbf G}=\frac{\kappa^2F}{G^2+\kappa^2F}.$$

The formula for $\lambda$ is thus a correct result of the linearised theory, but its cloud is not an accurate quantum density.

## 9. Worked example: a donor in a ZnO-like cell

Take a cell of side $L=2.0$ nm with rough typical parameters for ZnO: $m=0.28$ electron masses, static $\varepsilon=8.5$ and gap 3.4 eV. This is an effective-mass model, not a first-principles calculation. With the Bohr radius of 0.0529 nm,

$$a=0.0529\times\frac{8.5}{0.28}=1.61\ \text{nm},\qquad \frac La=1.25,$$

$$\lambda=0.504\sqrt{1.606\times2.00}=0.90\ \text{nm}\approx17\ \text{bohr}.$$

The density is $1.25\times10^{20}$ cm$^{-3}$, $k_F=3.094/2.00=1.55$ nm$^{-1}$, and $E_F=0.33$ eV.

Is the cell large enough? The ratio $\lambda/L=0.45$ may look reassuring, since $\lambda$ is less than half the cell side. But the half-charge radius of one cloud is $1.68\times0.903=1.52$ nm, beyond the face centre at 1.0 nm. Neighbouring clouds overlap, and the cell has no undisturbed region: the lattice sum of part 5 gives a potential difference of about 47 meV between the face centre and the cell corner, against 60 meV for an unresponsive uniform electron, so screening removes only about a fifth of it. Doubling the side to 4.0 nm would give $\lambda=1.28$ nm and $\lambda/L=0.32$ from the formula, but also $L/a=2.5$, further outside the linear regime.

The nonlinear effect is already visible at 2.0 nm. The bare potential exceeds $E_F$ within 0.52 nm of the donor. In the equal-volume sphere, the excess charge inside half the radius is 0.092 in the linear theory and 0.109 in the nonlinear one, 19% more. The Lindhard response acts the other way: within linear response, it lowers the relative density component at $G_1$ from 0.110 to 0.054. Nonlinear terms are left out of both numbers. With self-consistent Hartree bands for the same lattice the component is about 0.063, some 16% above the Lindhard value, so here the linear Thomas-Fermi value is too large by a factor of about 1.75 rather than 2. These are different measures, so the two changes should not be added.

## 10. Corrections to the length

Each correction below is applied alone, with $L$ and the other inputs fixed.

**Spin polarisation.** With one spin filled, $k_F$ grows by $2^{1/3}$, while the number of spin channels halves. The density of states changes by $2^{1/3}/2=2^{-2/3}$, and $\lambda$ by $2^{1/3}$. Here it becomes 1.14 nm. The coefficient in the Thomas-Fermi formula is then 0.635. This does not mean that the carrier screens much less inside the cell. The closed form for $F$ in part 8 also holds for $y<1$ if the absolute value is taken inside the logarithm. At $G_1$, where now $y=0.81$, it gives $F=0.74$, so the product $DF$ differs by only about 1% from its value with both spins filled. At the wavevectors of this cell, the longer $\lambda$ is therefore not a sign of weaker quantum screening.

**Exchange.** Take the uniform-gas exchange energy per carrier, $-3k_F/(4\pi\varepsilon)$, as a local approximation. Because $n\propto k_F^3$, differentiating $n$ times this energy with respect to $n$ multiplies it by $4/3$. The chemical potential is then

$$\mu=\frac{k_F^2}{2m}-\frac{k_F}{\pi\varepsilon},\qquad \frac{d\mu}{dk_F}=\frac{k_F}{m}\left(1-\frac1{\pi k_Fa}\right).$$

Since $\lambda^2=(\varepsilon/4\pi)\,d\mu/dn$, the bracket multiplies $\lambda^2$. The length falls to 0.84 nm. Correlation is left out.

**Nonparabolic band.** Let $E(1+\alpha E)=k^2/(2m)$. Differentiation gives $dk/dE=m(1+2\alpha E)/k$. At fixed density $k_F$ is unchanged, so the density of states grows by $1+2\alpha E_F$, and $\lambda$ is divided by the square root of this factor. The two-band estimate $\alpha=(1-m)^2/E_{\text{gap}}$, with $m$ in electron masses, gives 0.15 eV$^{-1}$. The Fermi energy becomes 0.31 eV and $\lambda=0.86$ nm.

**Temperature.** At 300 K the thermal energy is 0.026 eV, well below $E_F$. The numerical Fermi integral raises $\lambda$ by 0.3%.

**Clamped ions.** If the atoms may not relax, only the electronic part of the dielectric response remains. With a rough value of 3.7 for ZnO, $a$ shrinks in proportion to $\varepsilon$ and $\lambda$ as its square root, to 0.60 nm. This is the largest shift in the list, 34% below the reference. It also raises $L/a$ to 2.9, where the linear formula is less trustworthy.

## 11. Beside real ZnO

A density near $10^{20}$ cm$^{-3}$ belongs to heavily doped transparent conducting ZnO, not to lightly doped material. The 2.0 nm supercell therefore models a dense, ordered array of donors even when an isolated donor is intended. Wurtzite ZnO can only be given a near-cubic cell; $\lambda$ depends on its volume through $n_0$, while the lattice sum depends on its shape. So does the factor $F$ of part 8: orthorhombic ZnO supercells near 2 nm have $y\approx0.93$ at the shortest reciprocal vector, where $F\approx0.6$ rather than below $1/2$. The model also assumes dense sampling of the Brillouin zone. A supercell sampled at $\Gamma$ only has no Fermi sphere: the carrier occupies the band-edge state, and for a weak potential its response corresponds to $F=1/(3y^2)$, or 0.32 at $G_1$ of the cubic cell. In a real film the donors are disordered and some carriers may be lost to compensating defects. At fixed carrier density, disorder leaves $\lambda$ unchanged in the linear theory, though it changes the overlap of the clouds. Loss of half the carriers lengthens $\lambda$ by 12%, to about 1.0 nm.

For the decision in part 1, the formula is best read as a warning. Within this model, $\lambda=L/2$ at $L=4C^2a=1.02a$. Cells much smaller than $a$ lie in the linear regime but contain overlapping clouds; cells much larger than $a$ can isolate the donor, but then the carrier is bound within a distance of order $a$. In that regime $a$, not $\sqrt{aL}$, is the length against which the cell should be judged. For ZnO the opposite limit, $L\ll a$, is only formal: at $L=0.5$ nm the parabolic band would give $E_F=5.2$ eV, more than the gap, and neither the effective mass nor a uniform dielectric medium can be trusted there. The full set of values is in the numerical output.

## Computed results

```
coefficient C, formula: 0.50386
coefficient C, numerical Fermi integral: 0.50388
effective mass (rough input): 0.28 electron masses
static dielectric constant (rough input): 8.5
clamped-ion dielectric constant (rough input): 3.7
band gap (rough input): 3.4 eV
cell side L (chosen): 2.00 nm
effective Bohr radius a: 1.606 nm
L/a: 1.245
carrier density: 1.250e+20 cm^-3
Fermi wavevector: 1.547 nm^-1
Fermi energy: 0.326 eV
screening length lambda: 0.903 nm = 17.07 bohr
lambda/L: 0.452
L/a at which lambda = L/2: 1.0155
cloud charge within lambda: 0.2642
half-charge radius of one cloud: 1.6783 lambda
half-charge radius, example: 1.516 nm
radius where bare potential = E_F: 0.520 nm
excess charge, nonlinear/linear, L/a=0.05: 1.0123
excess charge, nonlinear/linear, L/a=0.10: 1.0238
excess charge in half radius, example, linear: 0.0918
excess charge in half radius, example, nonlinear: 0.1093
their ratio nonlinear/linear: 1.191
half-charge radius, L/a=50: nonlinear 1.667 a, linear 5.980 a
half-charge radius, L/a=200: nonlinear 1.667 a, linear 11.959 a
shortest reciprocal vector / 2k_F: 1.0155
Lindhard/TF response there: 0.4626
relative density component there, TF: 0.1105
relative density component there, Lindhard: 0.0543
lambda, fully spin-polarised: 1.138 nm
lambda, with local exchange: 0.843 nm
thermal energy at 300 K: 0.0259 eV
lambda at 300 K: 0.9055 nm (T=0: 0.9031 nm)
nonparabolicity alpha (two-band estimate): 0.152 eV^-1
Fermi energy, nonparabolic: 0.311 eV
lambda, nonparabolic: 0.863 nm
lambda, clamped ions: 0.596 nm
```
